# Effective Mobility from Resistance and Charge Differences Between Two Gate Lengths

**Q.** You want the channel mobility of a short transistor. Its terminals give a resistance and a capacitance, and neither belongs to the channel alone. What do you mean by mobility here?

**A.** The ratio of sheet conductance to mobile sheet charge, at a stated gate voltage $V_g$. Take an n-channel device of width $W$, with $x$ running from source to drain. Let $n$ be the electron density per area, $q>0$ the elementary charge, and $V(x)$ the quasi-Fermi potential measured from the source, so that drift and diffusion are both included. With current and charge counted as magnitudes,

$$I=W\sigma\frac{dV}{dx},\qquad \sigma=q\mu n .$$

This defines the effective mobility, $\mu=\sigma/(qn)$. I assume that $n$ depends on the local difference $V_g-V$ and that $\mu$ depends on $n$. For a vanishing drain voltage $V_D$, both are uniform along a uniform channel. A slice $dx$ then has resistance $dx/(W\sigma)$ and charge $Wqn\,dx$.

**Q.** Then one device is enough. Multiply its resistance by its charge and the density drops out.

**A.** For an ideal channel of length $\ell$, yes:

$$RQ=\frac{\ell}{Wq\mu n}\,Wqn\ell=\frac{\ell^2}{\mu}.$$

A real device adds three unknowns. The contacts and access regions add a resistance $R_s$. The gate overlaps the source and drain, which adds a charge $Q_{ov}$. The channel length is $\ell=L-d$, where $L$ is the gate length drawn on the mask and $d$ is an offset. Using $L^2/(RQ)$ keeps all three errors: $R_s$ and $Q_{ov}$ lower the estimate, and a positive $d$ raises it.

**Q.** How is $Q$ measured, and does it include the charge of the substrate?

**A.** Source and drain are tied together, and the capacitance $C(V_g)$ between them and the gate is recorded. Any substrate contact is grounded separately, so its charge is not counted. Then

$$Q(V_g)=\int_{V_0}^{V_g}C(V)\,dV,$$

where $V_0$ is low enough for the channel to be empty. The overlap charge collected in this integral depends on both limits, $V_0$ and $V_g$, even if the overlap capacitance is constant.

**Q.** So you have three unknown quantities, two of which vary with gate voltage. What does a second device add?

**A.** Take two devices, $a$ and $b$, with $L_a>L_b$. They share the width, the end regions and the offset, and have the same $n$ and $\mu$ at the same $V_g$. For $i=a,b$,

$$R_i=R_s(V_g)+\frac{L_i-d}{Wq\mu n},\qquad Q_i=Q_{ov}(V_g)+Wqn(L_i-d).$$

Subtract at equal $V_g$. The terms $R_s$ and $Q_{ov}$ are equal in the two devices and vanish. For the offset, $(L_a-d)-(L_b-d)=L_a-L_b\equiv\Delta L$. Therefore

$$\Delta R=R_a-R_b=\frac{\Delta L}{Wq\mu n},\qquad \Delta Q=Q_a-Q_b=Wqn\,\Delta L .$$

In the product, $Wqn$ cancels between denominator and numerator:

$$\Delta R\,\Delta Q=\frac{(\Delta L)^2}{\mu}
\quad\Longrightarrow\quad
\boxed{\mu=\frac{(L_a-L_b)^2}{(R_a-R_b)(Q_a-Q_b)}}$$

The width is not needed, provided that resistance and charge refer to the same structures. It is needed for the density, $n=\Delta Q/(qW\Delta L)$.

**Q.** You drew a sharp line between "end" and "channel". In a real device the density changes gradually near the source. Where does $R_s$ stop?

**A.** It need not stop anywhere. Suppose that each end disturbs the density over some distance and that both devices have an undisturbed middle. Cut the short device in its middle and insert a uniform piece of length $\Delta L$. The result is the long device. The insertion adds resistance $\Delta L/(Wq\mu n)$ and charge $Wqn\Delta L$, where $n$ and $\mu$ belong to the middle. These are the same differences as before, with no need to define $R_s$, $Q_{ov}$ or $d$ separately.

**Q.** And if the short device has no undisturbed middle?

**A.** Then the tails of its two ends overlap and the insertion picture fails. Let each end lower the local threshold by $A e^{-s/\lambda_e}$ at distance $s$. The two tails, integrated over a channel of length $\ell$, give

$$2A\int_0^\ell e^{-s/\lambda_e}ds=2A\lambda_e\left(1-e^{-\ell/\lambda_e}\right).$$

The constant part cancels between devices. If the long channel has negligible overlap, $2A\lambda_e e^{-\ell_b/\lambda_e}$ remains, with $\ell_b=L_b-d$. To first order in the threshold change, the relative error of the extracted density is

$$\frac{\delta n}{n}\simeq\frac{2A\lambda_e e^{-\ell_b/\lambda_e}}{\Delta L}\,\frac{d\ln n}{dV_g}.$$

**Q.** I would like to see numbers, from a case where the right mobility is known.

**A.** Take a model thin-body silicon transistor at 300 K, with round, rough typical parameters: $W=10$ µm, mask gates of 500 and 100 nm, and an SiO₂-equivalent gate thickness of 1.5 nm, in series with the capacitance of the electron gas. The model has an offset of 20 nm and end tails with $A=0.15$ V and $\lambda_e=5$ nm. Its series resistance and overlap capacitance both depend on gate voltage. Electrons occupy a single subband with twofold valley degeneracy, mass $0.19\,m_0$ and a gate-voltage offset of 0.40 V in the charge law, and their density is solved together with the voltage drop across the gate capacitance. With $x_n=n/(10^{12}\ \mathrm{cm^{-2}})$, the assumed mobility in cm²/Vs obeys

$$\frac1\mu=\frac{1}{600\,x_n}+\frac{x_n^{0.3}}{500}.$$

Terminal resistances and capacitance curves were computed slice by slice along the channel, and the capacitance was integrated from $V_0=-0.2$ V. The extraction used these and the mask lengths. At $V_g=1.0$ V:

- $R_a=165.635$ Ω and $R_b=42.168$ Ω, with $\Delta R=123.466$ Ω from the unrounded values;
- $Q_a=68.140$ fC and $Q_b=17.137$ fC, so $\Delta Q=51.003$ fC.

With $\Delta L=400$ nm $=4\times10^{-5}$ cm,

$$\mu=\frac{(4\times10^{-5}\ \mathrm{cm})^2}{(123.466\ \Omega)(51.003\times10^{-15}\ \mathrm{C})}=254.1\ \mathrm{cm^2/Vs},$$

or 0.0254 m²/Vs. The density is $51.003\times10^{-15}\,\mathrm C/(qW\Delta L)=7.96\times10^{12}$ cm⁻². Putting $x_n=7.96$ into the mobility law also gives 254.1 cm²/Vs.

**Q.** How bad would one device have been?

**A.** The 100 nm device alone gives

$$\frac{(10^{-5}\ \mathrm{cm})^2}{(42.168\ \Omega)(17.137\times10^{-15}\ \mathrm C)}=138.4\ \mathrm{cm^2/Vs},$$

which is 46 % below the local mobility. The 500 nm device gives 221.5 cm²/Vs, 13 % low. Over gate voltage, with mobilities in cm²/Vs:

| $V_g$ (V) | $n$ (10¹² cm⁻²) | two gates | 500 nm | 100 nm |
|---|---|---|---|---|
| 0.5 | 1.69 | 300.5 | 245.7 | 150.6 |
| 0.6 | 2.87 | 300.8 | 259.0 | 165.6 |
| 0.8 | 5.38 | 276.0 | 242.2 | 155.4 |
| 1.0 | 7.96 | 254.1 | 221.5 | 138.4 |
| 1.2 | 10.57 | 237.3 | 204.3 | 123.6 |

The two-gate column agrees with the local mobility to the digits shown. The single-device columns also depend on $V_0$, through the overlap charge: integrating from 0 V instead of −0.2 V would change 138.4 to 146.6 cm²/Vs, but leave the two-gate value at 254.1.

**Q.** Suppose I knew the series resistance, the overlap charge and the offset of the short device. Would correcting for them do as well?

**A.** Not quite, because of the graded ends. The model's series resistance is 18.000 Ω and its overlap charge 6.624 fC at this point. Subtracting them leaves 24.168 Ω and 10.513 fC for a channel of 80 nm. Then

$$\frac{(8\times10^{-6}\ \mathrm{cm})^2}{(24.168\ \Omega)(10.513\times10^{-15}\ \mathrm C)}=251.9\ \mathrm{cm^2/Vs},$$

still 0.9 % low. The ends of the channel are denser than its middle. A uniform 80 nm channel would have 24.693 Ω and 10.201 fC, so the ends lower the resistance by 2.1 % but raise the charge by 3.1 %, and the product is too large. Most of the gap arises because the mobility falls with density here; with a constant mobility the estimate would be only 0.24 % low. No lumped correction made here accounts for that. The difference between two gates removes it.

**Q.** What happens when the tails do overlap?

**A.** Replace the short gate by one of 30 nm, whose channel is 10 nm long, or two decay lengths. The table gives a central-difference slope at 1.0 V of

$$\frac{d\ln n}{dV_g}\simeq\frac{10.57-5.38}{0.4\times7.96}=1.63\ \mathrm{V^{-1}}.$$

The overlap formula, with $\Delta L=470$ nm, predicts

$$\frac{2(0.15\ \mathrm V)(5\ \mathrm{nm})e^{-2}}{470\ \mathrm{nm}}\,(1.63\ \mathrm{V^{-1}})=0.07\ \%,$$

and the computed density error is 0.070 %. The mobility error is smaller, 0.002 %, because $\Delta R$ is 0.072 % too low while $\Delta Q$ is 0.070 % too high. So close a cancellation is partly accidental. First order alone would leave −0.016 %, and the error changes sign between 1.0 and 1.2 V. At 0.6 V it is 0.10 %, and at 0.5 V it is 0.29 %. These values belong to this mild end profile and do not license the method for arbitrarily short gates.

**Q.** The resistance needs a drain voltage, while the capacitance is measured without one. Are you not combining two different channel densities?

**A.** Yes, and the error is first order in $V_D$. Divide the series resistance equally between source and drain. For a uniform channel, the internal potential runs from $V_1=IR_s/2$ to $V_2=V_D-IR_s/2$, whose midpoint is $V_D/2$ whatever the current. Integrating the current law along the channel gives

$$I\ell=W\int_{V_1}^{V_2}\sigma(V_g-V)\,dV .$$

Let $u=V_2-V_1$ and expand $\sigma$ about the midpoint. The linear term integrates to zero. The quadratic term gives $\tfrac12\sigma''\int_{-u/2}^{u/2}y^2dy=\sigma''u^3/24$. Hence

$$\frac{u}{I}=\frac{\ell}{W\sigma_m}\left[1-\frac{\sigma_m''u^2}{24\,\sigma_m}+\dots\right],\qquad \sigma_m=\sigma(V_g-V_D/2).$$

To first order, the channel resistance is the zero-bias one at gate voltage $V_g-V_D/2$. One should therefore pair $\Delta R(V_g)$ with $\Delta Q(V_g-V_D/2)$ and assign the mobility to that lower gate voltage. With symmetric graded ends, the first-order changes at mirror positions cancel too.

If the charge is taken at $V_g$ instead, the relative error is

$$\frac{\delta\mu}{\mu}\simeq-\frac{V_D}{2}\frac{d\ln\sigma}{dV_g}.$$

Here $d\ln\sigma/dV_g=d\ln n/dV_g+d\ln\mu/dV_g=1.63-0.38=1.25$ V⁻¹. At $V_D=50$ mV this predicts −3.1 %. The full potential solution gives −3.2 %, and −0.006 % after the shift in charge. Doubling $V_D$ multiplies the first error by 2.02 and the second by 4.4, close to the expected factors of 2 and 4.

**Q.** At 80 nm, some electrons cross with few collisions. Surely that makes the mobility depend on length.

**A.** The apparent mobility of one device does depend on length. In linear two-flux transport, however, the extra resistance does not. Let $F_+$ and $F_-$ be the fluxes towards drain and source, with a mean free path $\lambda$ for backscattering. Scattering moves carriers from each flux to the other:

$$\frac{dF_+}{dx}=\frac{dF_-}{dx}=-\frac{F_+-F_-}{\lambda}.$$

The net flux $J=F_+-F_-$ is constant, so $F_+$ falls linearly. For injection from the source alone, $F_-(\ell)=0$. Hence $F_+(\ell)=J$ and $F_+(0)=J(1+\ell/\lambda)$. The transmission and resistance are

$$T=\frac{J}{F_+(0)}=\frac{\lambda}{\lambda+\ell},\qquad R=\frac{R_b^{\rm ball}}{T}=R_b^{\rm ball}\left(1+\frac{\ell}{\lambda}\right),$$

where $R_b^{\rm ball}$ is the resistance without scattering. Its length-independent part cancels in $\Delta R$, and the part proportional to length is the diffusive resistance. The method therefore returns the mobility set by scattering.

For the example, counting the occupied transverse modes gives $R_b^{\rm ball}W=46.4$ Ω µm, and matching the sheet conductance, $\lambda=\sigma R_b^{\rm ball}W$, gives $\lambda=15$ nm. This would add 4.6 Ω to each device. Combining many thin scattering slices gives $\Delta R=123.47$ Ω, the diffusive value; since $\lambda$ was fixed from $\sigma$, this checks the form of $T$ and not the mobility. The result assumes near-equilibrium injection and a single $\lambda$ for all electron energies, the same in both devices. If $\lambda$ varies with energy, the cancellation is only approximate. For $\lambda$ proportional to energy, with each energy conducting independently and the same diffusive conductance, $\Delta R$ in this example would be about 0.15 % higher.

**Q.** You have been assuming matched thresholds. Short gates often have a lower threshold. Does that ruin the subtraction?

**A.** It enters, but its leading effect is weaker than one might expect. Lower the threshold of the short device by a small $\delta$. Its channel resistance falls by the fraction $\delta\,d\ln\sigma/dV_g$, and its charge rises by the fraction $\delta\,d\ln n/dV_g$. Since both belong to the device being subtracted,

$$\Delta R=\frac{\Delta L}{W\sigma}\left[1+\frac{\ell_b\delta}{\Delta L}\frac{d\ln\sigma}{dV_g}\right],\qquad
\Delta Q=Wqn\Delta L\left[1-\frac{\ell_b\delta}{\Delta L}\frac{d\ln n}{dV_g}\right].$$

Multiply, keep first order, and use $\ln\sigma=\ln\mu+\ln n+\text{constant}$. The density slopes cancel. The extracted mobility is the inverse of the product, so the sign reverses:

$$\frac{\delta\mu}{\mu}=-\frac{\ell_b}{\Delta L}\frac{d\ln\mu}{dV_g}\,\delta .$$

At 1.0 V the mobility slope is −0.377 V⁻¹, so the sensitivity is $(80/400)(0.377)=0.075$ V⁻¹. A direct calculation for a uniform channel gives the same value. For $\delta=30$ mV the first-order error is +0.23 %, and the full example gives +0.30 %.

**Q.** And close to threshold, where 30 mV changes the density a lot?

**A.** The first-order compensation is then insufficient. If $\mu$ is constant and the short device has density $rn$, the product becomes

$$\Delta R\,\Delta Q=\frac1\mu\left(\ell_a-\frac{\ell_b}{r}\right)(\ell_a-\ell_b r)
=\frac1\mu\left[\ell_a^2+\ell_b^2-\ell_a\ell_b\left(r+\frac1r\right)\right].$$

For $r=1+\epsilon$, $r+1/r\simeq2+\epsilon^2$. The product is too small by the fraction $\ell_a\ell_b\epsilon^2/(\Delta L)^2$, and the mobility is too large by the same fraction. A given voltage mismatch causes a larger $\epsilon$ near threshold. At 0.5 V the full example has an error of +1.27 %. That total also contains the first-order term and the response of the graded ends, so it is not a test of this formula alone.

**Q.** Which mismatches are not softened in this way?

**A.** A length error acts directly. If the short channel is longer than assumed by $e$, the true difference is $\Delta L-e$, and the extracted mobility is multiplied by $[\Delta L/(\Delta L-e)]^2$. With $e=2$ nm this is $(400/398)^2$, an error of +1.0 %. A series resistance 5 % higher in the short device lowers $\Delta R$ by 0.9 Ω and raises the mobility by 0.7 %.

Interface traps are a different matter, because they occur in both devices and grow with length. If a trapped density $n_t$ follows the capacitance signal but does not conduct, then $\Delta Q=Wq(n+n_t)\Delta L$, while $\Delta R$ still contains $n$. Thus

$$\mu_{\rm extracted}=\mu\,\frac{n}{n+n_t}.$$

For a uniform trap density of $10^{11}$ eV⁻¹cm⁻² the error at 1.0 V is −0.8 %. For $10^{12}$ eV⁻¹cm⁻² it is −7.1 %. These values assume that every trap follows the signal throughout the integration from −0.2 V, including the many traps that fill below threshold. Integrating from 0 V would give about −0.55 % and −5.0 %. Subtracting gate lengths cannot remove this error. It deserves particular attention in III-V channels, whose oxide interfaces can be much more defective than those of silicon.

**Q.** How close is your silicon example to a device I might measure?

**A.** A mobility of a few hundred cm²/Vs at a density near $10^{13}$ cm⁻² is a reasonable rough value for electrons in a silicon inversion layer. The one-subband charge law is a simplification, but the extraction does not use it. An assumption that real devices can break is equal mobility at both lengths, for instance through extra doping near the ends. If the short channel's mobility is lower by a small fraction $\eta$, its resistance rises by that fraction. Then $\Delta R$ falls by $\eta\ell_b/\Delta L$, and the extracted mobility rises by the same fraction. For $\eta=0.1$ this is about 2 %, moving 254 to about 260 cm²/Vs. The method then overestimates even the better channel.

The charge here is tens of femtocoulombs, so a practical measurement may use many identical devices in parallel. For $N$ devices, $R$ is divided by $N$ and $Q$ multiplied by $N$, leaving the product unchanged if both are measured on the same array.

**Q.** Have you left out anything large: leakage, high fields, slow charging?

**A.** Not for these parameters. With an assumed gate leakage of 1 A/cm², half the gate current of the long device is $8\times10^{-5}$ of its drain current at $V_D=50$ mV. Leakage matters more in the capacitance measurement. If it grows by a factor $e$ per 0.15 V, the in-phase gate current at 1 MHz and $V_g=1.0$ V is about half the capacitive one, so $C$ must be taken from the out-of-phase current alone. At 1 MHz and $V_g=0.5$ V, the long channel has $\omega RC=4\times10^{-4}$, so it charges almost in phase. At 1.2 V the SiO₂-equivalent oxide field is 4.9 MV/cm, high but below the rough 10 MV/cm breakdown scale of thin SiO₂.

The field in the short channel at $V_D=50$ mV is 3.6 kV/cm, or 0.091 of the saturation velocity divided by the mobility, taking $10^7$ cm/s for that velocity. If the resistance rises by half the square of this ratio, the short channel gains 0.4 %. Weighted by $\ell_b/\Delta L=0.2$, this lowers $\Delta R$ by 0.08 %. The long channel has about a quarter of the field and gains only 0.03 %; weighted by $\ell_a/\Delta L=1.2$, this raises $\Delta R$ by 0.03 %. The net effect is a $\Delta R$ about 0.05 % too low and an extracted mobility about 0.05 % too high. The mobility error is positive because the larger effect is in the device being subtracted. This estimate depends on the assumed quadratic law. If the resistance rose linearly with the field ratio, $\Delta R$ would be about 1 % too high and the extracted mobility about 1 % too low.

## Calculated quantities

```
temperature 300 K; width 10 um; valleys 2; mass 0.19 m0
mask gates 500 and 100 nm; hidden offset 20 nm
CET 1.5 nm; gate capacitance 2.302 uF/cm2
charge-law voltage 0.40 V; N2D 4.104e+12 cm-2
end threshold lowering 0.15 V, decay length 5 nm
mobility law: 600*x and 500*x^-0.3 cm2/Vs, x=n/1e12 cm-2, Matthiessen
series law: 150 + 60/(1+Vg/1V) ohm um
overlap law: 0.5*(1+0.2*tanh(Vg/0.5V)) fF/um
sweep from -0.2 V in steps of 5 mV
--- worked point Vg = 1.0 V
R long 165.635 ohm; R short 42.168 ohm; difference 123.466 ohm
Q long 68.140 fC; Q short 17.137 fC; difference 51.003 fC
hidden series resistance 18.000 ohm; hidden overlap charge 6.624 fC
extracted mobility 254.08 cm2/Vs = 0.02541 m2/Vs
local mobility 254.08 cm2/Vs; relative error -1.7e-07
extracted density 7.958e+12 cm-2; local 7.958e+12 cm-2
--- Vg(V), n(cm-2), mobility cm2/Vs: local, two-gate, 500 nm alone, 100 nm alone
0.5  1.688e+12  300.52  300.52  245.7  150.6
0.6  2.869e+12  300.78  300.78  259.0  165.6
0.8  5.377e+12  276.03  276.03  242.2  155.4
1.0  7.958e+12  254.08  254.08  221.5  138.4
1.2  1.057e+13  237.25  237.25  204.3  123.6
--- limits and neglected effects (Vg = 1.0 V unless stated)
short gate 30 nm: density error 0.070 %, mobility error 0.002 %
short gate 100 nm: density error 0.00002 %
Vd 50 mV: error -3.166 %; with Q at Vg-Vd/2 -0.0060 %
Vd 100 mV: error -6.387 %; with Q at Vg-Vd/2 -0.0264 %
error ratio on doubling Vd: plain 2.017, centred 4.375
d ln(mobility)/dVg -0.377 1/V; threshold sensitivity: law 0.0754, seen 0.0754 1/V
short threshold lower by 30 mV, Vg 0.5 V: mobility error 1.27 %
short threshold lower by 30 mV, Vg 1.0 V: mobility error 0.30 %
traps 1e+11 /eV cm2: mobility error -0.80 %
traps 1e+12 /eV cm2: mobility error -7.12 %
short channel 2 nm longer than assumed: mobility error 1.01 %
short series resistance 5 % higher: mobility error 0.73 %
mean free path 15.04 nm; ballistic resistance 46.4 ohm um
transmission long 0.0304, short 0.1582
flux resistance difference 123.471 ohm; diffusive 123.466 ohm
short-channel field at 50 mV 3.58 kV/cm; ratio to vsat/mobility 0.091
saturation velocity taken 1e+07 cm/s; estimated mobility error -0.08 %
gate leakage 1 A/cm2: half of it over long drain current 8.3e-05
omega*R*C of long channel at 1 MHz, Vg 0.5 V: 4.1e-04
SiO2-equivalent oxide field at Vg 1.2 V: 4.90 MV/cm
```
